# Electric field in an epitaxial layer beside a charged sheet: test program

```python
"""
Result under test: a sheet of n elementary charges per area on the face of a
layer of relative permittivity eps, compensated by charge inside the layer and
with no applied field, gives zero field outside and E = 4 pi e n / eps
just inside the face.

Gaussian units: lengths in cm, charge in statC, field in statV/cm.
z = 0 is the face, z > 0 the layer, z < 0 vacuum; fields count along +z.
sigma = e n is the sheet charge, depth the position of the compensating sheet.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded

# Inputs and unit conversions
n_sheet = 1.0e13                         # elementary charges per cm2
eps = 9.0
depth = 5.0e-7                           # cm
disk_radius = 0.1                        # cm, much larger than depth
e_statc = const.e * const.c * 10.0       # statC
volt_per_statvolt = const.c * 1.0e-6     # V per statV
to_mv_cm = volt_per_statvolt * 1.0e-6    # statV/cm to MV/cm
sigma = e_statc * n_sheet
field_formula = 4.0 * np.pi * sigma / eps

# The same field from the SI form of Gauss's law
field_si = const.e * n_sheet * 1.0e4 / (const.epsilon_0 * eps)   # V/m
field_si_mv_cm = field_si * 1.0e-8
assert abs(field_formula * to_mv_cm / field_si_mv_cm - 1.0) < 1e-8
assert abs(field_si_mv_cm - 2.0) < 0.05

# Potential of a unit point charge at depth s >= 0 near the dielectric face
image = (eps - 1.0) / (eps + 1.0)


def point_potential(rho, z, s, in_layer):
    direct = 1.0 / np.hypot(rho, z - s)
    if in_layer:
        return (direct + image / np.hypot(rho, z + s)) / eps
    return 2.0 / (eps + 1.0) * direct


# It must have continuous potential and continuous normal D at the face
step = 1.0e-4
for rho in (0.3, 1.0, 2.7):
    inside = point_potential(rho, 0.0, 1.0, True)
    outside = point_potential(rho, 0.0, 1.0, False)
    assert abs(inside - outside) < 1e-12
    slopes = [(point_potential(rho, step, 1.0, side)
               - point_potential(rho, -step, 1.0, side)) / (2.0 * step)
              for side in (True, False)]
    assert abs(eps * slopes[0] - slopes[1]) < 1e-6


def bare_disk(height):
    """Axial Coulomb field of a disk of unit charge density in vacuum.
    Rings of radius |height| sinh(t) are summed by quadrature."""
    t_max = np.arcsinh(disk_radius / abs(height))
    value = quad(lambda t: 2.0 * np.pi * np.sinh(t) / np.cosh(t)**2,
                 0.0, t_max, epsabs=1e-11, epsrel=1e-11, limit=200)[0]
    return np.sign(height) * value


def disk_near_face(z, s):
    """Axial field at z of a unit-density disk at depth s in the layer."""
    if z > 0.0:
        return (bare_disk(z - s) + image * bare_disk(z + s)) / eps
    return 2.0 / (eps + 1.0) * bare_disk(z - s)


def pair_field(z):
    return sigma * (disk_near_face(z, 0.0) - disk_near_face(z, depth))


# Sheet and compensating sheet; edge corrections are of order depth/radius
between = pair_field(0.5 * depth)
vacuum_side = pair_field(-0.5 * depth)
beyond = pair_field(2.0 * depth)
assert abs(between / field_formula - 1.0) < 1e-4
assert abs(vacuum_side / field_formula) < 1e-4
assert abs(beyond / field_formula) < 1e-4

# Isolated sheet on the face of a layer much deeper than the disk radius, and
# isolated sheet in an unbounded medium of permittivity eps, without any face
on_face_in = sigma * disk_near_face(0.5 * depth, 0.0)
on_face_out = sigma * disk_near_face(-0.5 * depth, 0.0)
face_formula = 4.0 * np.pi * sigma / (1.0 + eps)
assert abs(on_face_in / face_formula - 1.0) < 1e-4
assert abs(on_face_out / face_formula + 1.0) < 1e-4
buried = sigma * bare_disk(0.5 * depth) / eps
assert abs(buried / (2.0 * np.pi * sigma / eps) - 1.0) < 1e-4

# Energy change between the sheets: integrate the Coulomb field over depth
nodes, weights = np.polynomial.legendre.leggauss(8)
path = 0.5 * depth * (nodes + 1.0)
drop_statv = 0.5 * depth * sum(w * pair_field(z)
                               for w, z in zip(weights, path))
drop_ev = drop_statv * volt_per_statvolt
assert abs(drop_statv / (field_formula * depth) - 1.0) < 1e-4

# Spread compensating charge: discretized Poisson equation.
# Left end: zero applied field. Right end: zero of the potential.
h = 1.0e-9                               # cm
n_left, n_total = 500, 6500
z_nodes = (np.arange(n_total) - n_left) * h
b = 3.0 / depth
z_in = np.clip(z_nodes, 0.0, None)
profile = 0.5 * b**3 * z_in**2 * np.exp(-b * z_in)
node_charge = -sigma * profile * h
node_charge[n_left] += sigma
mean_depth = np.sum(profile * z_in) * h
assert abs(np.sum(profile) * h - 1.0) < 1e-6
assert abs(mean_depth / depth - 1.0) < 1e-6
eps_face = np.where(np.arange(n_total) < n_left, 1.0, eps)
coupling = eps_face / h
bands = np.zeros((3, n_total))
bands[0, 1:] = -coupling[:-1]
bands[1] = coupling
bands[1, 1:] += coupling[:-1]
bands[2, :-1] = -coupling[:-1]
phi = solve_banded((1, 1), bands, 4.0 * np.pi * node_charge)
field = -np.diff(np.append(phi, 0.0)) / h
at_face = field[n_left]
i_mean = n_left + int(round(depth / h))
at_mean = 0.5 * (field[i_mean - 1] + field[i_mean])
fraction = (1.0 + 3.0 + 4.5) * np.exp(-3.0)      # b z = 3 at the mean depth
spread_drop = phi[n_left]
assert abs(at_face / field_formula - 1.0) < 1e-5
assert abs(at_mean / (field_formula * fraction) - 1.0) < 1e-4
assert abs(field[-1] / field_formula) < 1e-5
assert abs(spread_drop / (field_formula * depth) - 1.0) < 1e-4

print("INPUTS")
print(f"sheet density n = {n_sheet:.1e} per cm2")
print(f"relative permittivity eps = {eps:.0f}")
print(f"depth of compensating sheet d = {depth * 1e7:.1f} nm")
print(f"elementary charge e = {e_statc:.4e} statC")
print(f"1 statV = {volt_per_statvolt:.3f} V")
print("MAIN RESULT")
print(f"sheet charge sigma = {sigma:.1f} statC/cm2")
print(f"flux density 4 pi sigma = {4 * np.pi * sigma:.4e} statV/cm")
print(f"field 4 pi sigma/eps = {field_formula:.1f} statV/cm")
print(f"field 4 pi sigma/eps = {field_formula * to_mv_cm:.3f} MV/cm")
print(f"field from SI form = {field_si_mv_cm:.3f} MV/cm")
print("COULOMB SUM OVER TWO LARGE DISKS")
print(f"disk radius = {disk_radius * 10:.1f} mm")
print(f"field between the sheets = {between * to_mv_cm:.3f} MV/cm")
print(f"|field| on vacuum side / formula = "
      f"{abs(vacuum_side / field_formula):.1e}")
print(f"|field| beyond second sheet / formula = "
      f"{abs(beyond / field_formula):.1e}")
print(f"electron energy change over d (no image energy) = {drop_ev:.3f} eV")
print("OTHER ARRANGEMENTS (isolated sheet, layer much deeper than disk radius)")
print(f"on the face, field in layer = {on_face_in * to_mv_cm:.3f} MV/cm")
print(f"on the face, field in vacuum = {on_face_out * to_mv_cm:.3f} MV/cm")
print(f"unbounded medium, field on each side = {buried * to_mv_cm:.3f} MV/cm")
print("SPREAD COMPENSATING CHARGE")
print(f"mean depth = {mean_depth * 1e7:.3f} nm")
print(f"field just inside the face = {at_face * to_mv_cm:.3f} MV/cm")
print(f"field at the mean depth = {at_mean * to_mv_cm:.3f} MV/cm")
print(f"remaining fraction at mean depth = {at_mean / at_face:.3f}")
print(f"total electron energy change (no image energy) = "
      f"{spread_drop * volt_per_statvolt:.3f} eV")
print("ALL CHECKS PASSED")
```

Output:

```
INPUTS
sheet density n = 1.0e+13 per cm2
relative permittivity eps = 9
depth of compensating sheet d = 5.0 nm
elementary charge e = 4.8032e-10 statC
1 statV = 299.792 V
MAIN RESULT
sheet charge sigma = 4803.2 statC/cm2
flux density 4 pi sigma = 6.0359e+04 statV/cm
field 4 pi sigma/eps = 6706.5 statV/cm
field 4 pi sigma/eps = 2.011 MV/cm
field from SI form = 2.011 MV/cm
COULOMB SUM OVER TWO LARGE DISKS
disk radius = 1.0 mm
field between the sheets = 2.011 MV/cm
|field| on vacuum side / formula = 4.5e-06
|field| beyond second sheet / formula = 5.0e-07
electron energy change over d (no image energy) = 1.005 eV
OTHER ARRANGEMENTS (isolated sheet, layer much deeper than disk radius)
on the face, field in layer = 1.810 MV/cm
on the face, field in vacuum = -1.810 MV/cm
unbounded medium, field on each side = 1.005 MV/cm
SPREAD COMPENSATING CHARGE
mean depth = 5.000 nm
field just inside the face = 2.011 MV/cm
field at the mean depth = 0.851 MV/cm
remaining fraction at mean depth = 0.423
total electron energy change (no image energy) = 1.005 eV
ALL CHECKS PASSED
```
